# Recovering phonon mean-free-path accumulation from thermal-grating conductivities: test program

```python
"""Recovery of a phonon mean-free-path accumulation function from grating data.

Result under test: apparent conductivities k(q) = sum_modes k_mode S(q*path),
with S(x) = 2/(s(s+1)), s = sqrt(1+x^2) for in-plane phonons, can be inverted
for the accumulation alpha(path) by nonnegative, smoothness-regularised least
squares, within the resolution allowed by the noise. A kernel that includes the
finite decay rate gamma of the grating is tested as well.
Symbols: q = 2 pi/period, path = mean free path, tau = path/velocity,
p = d alpha / d ln(path), strength = weight of the smoothness penalty.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvals
from scipy.optimize import brentq, nnls
from scipy.special import gamma as gamma_function

NM = 1e-9
VELOCITY = 4000.0          # m/s
HEAT_TOTAL = 2.0e6         # J/(m^3 K)
HEAT_ACOUSTIC = 0.8e6      # J/(m^3 K), before the low-frequency reduction
PATH_SHORT = 15 * NM       # intrinsic path at the top acoustic frequency
PATH_CROSS = 500 * NM      # intrinsic path at the 3D-to-2D crossover
PATH_BOUNDARY = 2000 * NM  # boundary scattering path
TEMPERATURE = 300.0
TOP_ENERGY_EV = 0.030
NOISE = 0.01
PERIODS = np.geomspace(1e-6, 30e-6, 16)
Q = 2 * np.pi / PERIODS


# ---------- kernels ----------
def kernel_plane(x):
    s = np.sqrt(1 + x * x)
    return 2 / (s * (s + 1))


def kernel_isotropic(x):
    return 3 / x**2 * (1 - np.arctan(x) / x)


def kernel_log_weight(x):
    s = np.sqrt(1 + x * x)
    return 2 * (2 * s + 1) * x * x / (s**3 * (s + 1)**2)


def kernel_finite_rate(x, rate_tau):
    root = np.sqrt((1 - rate_tau)**2 + x * x)
    return 2 / x**2 * (1 + rate_tau - 1 / root)


# ---------- model film ----------
def film_modes(count):
    """Reduced frequency, path, heat capacity and conductivity of each mode."""
    node, weight = np.polynomial.legendre.leggauss(count)
    freq, weight = (node + 1) / 2, weight / 2
    density = 2 * freq**2 / np.sqrt(freq**2 + PATH_SHORT / PATH_CROSS)
    path = 1 / (freq**2 / PATH_SHORT + 1 / PATH_BOUNDARY)
    heat = HEAT_ACOUSTIC * density * weight
    return freq, path, heat, heat * VELOCITY * path / 2


def accumulation(path):
    """Closed form of the accumulation function of the model film."""
    c2, b2 = PATH_SHORT / PATH_CROSS, PATH_SHORT / PATH_BOUNDARY
    diff = np.sqrt(c2 - b2)

    def primitive(f):
        angle = np.arctan(f * diff / np.sqrt(b2 * (f * f + c2)))
        return np.arcsinh(f / np.sqrt(c2)) - np.sqrt(b2) / diff * angle

    f2 = PATH_SHORT * (1 / np.asarray(path, float) - 1 / PATH_BOUNDARY)
    lower = np.sqrt(np.clip(f2, 0, 1))
    return 1 - primitive(lower) / primitive(1.0)


FREQ, PATH, HEAT, COND = film_modes(300)
K_BULK = COND.sum()


def decay_rate(q):
    """Root of the energy balance of the relaxation-time Boltzmann equation."""
    tau = PATH / VELOCITY
    reservoir = HEAT_TOTAL - HEAT.sum()

    def balance(rate):
        mean = 1 / np.sqrt((1 - rate * tau)**2 + (q * PATH)**2)
        return rate * reservoir - np.sum(HEAT / tau * (1 - mean))

    return brentq(balance, 0, 1 / tau.max(), rtol=1e-12)


# ---------- inversion ----------
CELLS = 36
EDGES = np.linspace(np.log(10 * NM), np.log(5000 * NM), CELLS + 1)
STEP = EDGES[1] - EDGES[0]
G_NODE, G_WEIGHT = np.polynomial.legendre.leggauss(4)
CELL_PATH = np.exp((EDGES[:-1] + STEP / 2)[:, None] + STEP / 2 * G_NODE)
DIFFERENCE = np.eye(CELLS, k=1) - np.eye(CELLS)   # density is zero past the end
DATA_COUNT = len(Q) + 1
LOG_MIN, LOG_MAX = -2.0, 6.0


def cell_matrix(k_measured, mode, velocity):
    x = Q[:, None, None] * CELL_PATH
    if mode == "static":
        values = kernel_plane(x)
    else:
        rate = k_measured * Q**2 / HEAT_TOTAL
        values = kernel_finite_rate(x, rate[:, None, None] * CELL_PATH / velocity)
    return STEP * (values * G_WEIGHT / 2).sum(axis=-1)


def weighted_rows(k_measured, bulk_measured, noise, mode, velocity):
    rows = cell_matrix(k_measured, mode, velocity)
    rows = rows * (bulk_measured / k_measured)[:, None]
    return np.vstack([rows, np.full(CELLS, STEP)]) / noise


def full_system(rows, noise, log_strength):
    penalty = np.sqrt(10**log_strength / STEP) * DIFFERENCE
    rhs = np.concatenate([np.full(DATA_COUNT, 1 / noise), np.zeros(CELLS)])
    return np.vstack([rows, penalty]), rhs


def constrained_fit(rows, noise, log_strength):
    system, rhs = full_system(rows, noise, log_strength)
    density = nnls(system, rhs, maxiter=100 * CELLS)[0]
    return density, np.sum((rows @ density - 1 / noise)**2)


def choose_fit(rows, noise):
    rough, chi_min = constrained_fit(rows, noise, LOG_MIN)
    target = max(DATA_COUNT, chi_min + 1)
    low, high, best = LOG_MIN, LOG_MAX, rough
    for _ in range(10):
        middle = (low + high) / 2
        density, chi = constrained_fit(rows, noise, middle)
        if chi <= target:
            low, best = middle, density
        else:
            high = middle
    return best, low, rough, chi_min


def alpha_edges(density):
    total = np.concatenate([[0], np.cumsum(density)])
    return total / total[-1]


WINDOW = np.linspace(np.log(PERIODS[0] / (2 * np.pi)),
                     np.log(PERIODS[-1] / (2 * np.pi)), 40)
TRUE_WINDOW = accumulation(np.exp(WINDOW))


def window_error(density_list):
    curves = [np.interp(WINDOW, EDGES, alpha_edges(d)) for d in density_list]
    return np.sqrt(np.mean((np.array(curves) - TRUE_WINDOW)**2))


def ensemble(clean, noise, count, mode="static", velocity=VELOCITY):
    rng = np.random.default_rng(12345)
    results = []
    for _ in range(count):
        measured = clean * (1 + noise * rng.standard_normal(len(Q)))
        bulk = K_BULK * (1 + noise * rng.standard_normal())
        rows = weighted_rows(measured, bulk, noise, mode, velocity)
        results.append((rows,) + choose_fit(rows, noise))
    return results


# ---------- tests of the kernels and of the forward problem ----------
for x in (0.3, 2.0, 9.0):
    plane = quad(lambda t: 2 * np.cos(t)**2 / (1 + (x * np.cos(t))**2),
                 0, np.pi)[0] / np.pi
    solid = quad(lambda m: 3 * m * m / (1 + (x * m)**2), 0, 1)[0]
    assert abs(plane - kernel_plane(x)) < 1e-8
    assert abs(solid - kernel_isotropic(x)) < 1e-8

k_static = np.array([np.sum(COND * kernel_plane(q * PATH)) for q in Q])
for index in (0, 7, 15):
    integral = quad(lambda u: accumulation(np.exp(u))
                    * kernel_log_weight(Q[index] * np.exp(u)),
                    np.log(PATH.min() * 0.99), np.log(PATH_BOUNDARY),
                    limit=300)[0]
    by_parts = integral + kernel_plane(Q[index] * PATH_BOUNDARY)
    assert abs(by_parts - k_static[index] / K_BULK) < 1e-5


def transfer(omega):
    z = 1j * omega
    return abs(z * np.sqrt(np.pi) / np.sin(np.pi * z / 2)
               * gamma_function((3 - z) / 2) / gamma_function(2 - z / 2))


u_grid = np.arange(-25, 25, 0.02)
for omega in (0.5, 2.0, 4.0):
    direct = abs(np.sum(kernel_log_weight(np.exp(u_grid))
                        * np.exp(1j * omega * u_grid)) * 0.02)
    assert abs(direct - transfer(omega)) < 1e-7
omega_limit = brentq(lambda w: transfer(w) - 0.1, 0.1, 8)

# Slowest eigenvalue of a discretised Boltzmann operator with a heat reservoir
_, few_path, few_heat, few_cond = film_modes(6)
q_test, angles = 2 * np.pi / 2e-6, 64
theta = (np.arange(angles) + 0.5) * np.pi / angles
few_rate = np.repeat(VELOCITY / few_path, angles)
few_reservoir = HEAT_TOTAL - few_heat.sum()
operator = np.zeros((6 * angles + 1,) * 2, complex)
coupling = np.repeat(few_heat, angles) * few_rate / angles / few_reservoir
operator[0, 0] = -coupling.sum()
operator[0, 1:] = coupling
operator[1:, 0] = few_rate
drift = 1j * q_test * VELOCITY * np.tile(np.cos(theta), 6)
operator[1:, 1:] = np.diag(-few_rate - drift)
spectrum = eigvals(operator)
slowest = -spectrum[np.argmax(spectrum.real)].real
k_eigen = slowest * HEAT_TOTAL / q_test**2
k_formula = np.sum(few_cond * kernel_finite_rate(
    q_test * few_path, slowest * few_path / VELOCITY))
k_few_static = np.sum(few_cond * kernel_plane(q_test * few_path))
assert abs(k_eigen / k_formula - 1) < 1e-5
assert abs(k_eigen / k_few_static - 1) > 1e-3

rates = np.array([decay_rate(q) for q in Q])
k_boltzmann = rates * HEAT_TOTAL / Q**2

# ---------- recovery with data that obey the static kernel ----------
main = ensemble(k_static, NOISE, 40)
reference = np.diff(accumulation(np.exp(EDGES))) / STEP
linear_fits, nonmonotone = [], 0
for rows, density, log_strength, rough, chi_min in main:
    system, rhs = full_system(rows, NOISE, log_strength)
    gradient = system.T @ (system @ density - rhs)
    scale = np.max(np.abs(system.T @ rhs))
    assert gradient.min() > -1e-7 * scale
    assert np.max(np.abs(gradient * (density > 0))) < 1e-7 * scale
    linear = np.linalg.lstsq(system, rhs, rcond=None)[0]
    near = np.linalg.norm(system @ (density - reference))
    far = np.linalg.norm(system @ (linear - reference))
    assert near <= far * (1 + 1e-7)
    linear_fits.append(linear)
    nonmonotone += linear.min() < -1e-8
chi_path = [constrained_fit(main[0][0], NOISE, g)[1] for g in range(-2, 7)]
assert np.all(np.diff(chi_path) > -1e-6)

error_main = window_error([r[1] for r in main])
error_rough = window_error([r[3] for r in main])
error_linear = window_error(linear_fits)
error_low = window_error([r[1] for r in ensemble(k_static, 0.001, 20)])
error_high = window_error([r[1] for r in ensemble(k_static, 0.03, 20)])
assert error_main < 0.05
assert error_low < error_high

# ---------- effects neglected by the static in-plane kernel ----------
biased = ensemble(k_boltzmann, NOISE, 20)
corrected = ensemble(k_boltzmann, NOISE, 20, "finite")
wrong_speed = ensemble(k_boltzmann, NOISE, 20, "finite", 3000.0)
k_solid = np.array([np.sum(COND * kernel_isotropic(q * PATH)) for q in Q])
out_of_plane = ensemble(k_solid, NOISE, 20)
error_biased = window_error([r[1] for r in biased])
error_corrected = window_error([r[1] for r in corrected])
assert error_corrected < error_biased

y = FREQ * TOP_ENERGY_EV * const.e / (const.k * TEMPERATURE)
bose = COND * (y / 2 / np.sinh(y / 2))**2
below = PATH[None, :] <= np.exp(WINDOW)[:, None]
bose_shift = np.max(np.abs(below @ bose / bose.sum() - below @ COND / K_BULK))

# ---------- printed results ----------
print(f"velocity {VELOCITY/1000:.1f} km/s; temperature {TEMPERATURE:.0f} K")
print(f"heat capacity total {HEAT_TOTAL/1e6:.2f}, acoustic parameter "
      f"{HEAT_ACOUSTIC/1e6:.2f}, acoustic sum {HEAT.sum()/1e6:.3f} MJ/(m3 K)")
print(f"paths: short {PATH_SHORT/NM:.0f}, crossover {PATH_CROSS/NM:.0f}, "
      f"boundary {PATH_BOUNDARY/NM:.0f} nm")
print(f"bulk conductivity of the model film {K_BULK:.2f} W/(m K)")
print(f"data: {len(Q)} periods + bulk value, noise {100*NOISE:.1f} %")
print(f"grid: {CELLS} cells, 10 to 5000 nm, log step {STEP:.4f}")
print(f"error window {np.exp(WINDOW[0])/NM:.0f} to "
      f"{np.exp(WINDOW[-1])/NM:.0f} nm")
print("period (nm) | k static | k Boltzmann (W/(m K)) | gamma*tau_max")
for i in (0, 3, 6, 9, 12, 15):
    print(f"{PERIODS[i]/NM:9.0f} {k_static[i]:9.3f} {k_boltzmann[i]:9.3f} "
          f"{rates[i]*PATH.max()/VELOCITY:9.4f}")
print(f"eigenvalue test, period 2000 nm: k {k_eigen:.4f}, finite-rate "
      f"formula {k_formula:.4f}, static {k_few_static:.4f} W/(m K)")
print("kernel transfer at log-frequency 1, 2, 3, 4: "
      + ", ".join(f"{transfer(w):.4f}" for w in (1, 2, 3, 4)))
print(f"transfer 0.1 at log-frequency {omega_limit:.3f}; ripple period is "
      f"a factor {np.exp(2*np.pi/omega_limit):.2f} in path")
print("path (nm) | true alpha | mean recovered | standard deviation")
for path in (200, 300, 500, 1000, 2000):
    got = [np.interp(np.log(path * NM), EDGES, alpha_edges(r[1])) for r in main]
    print(f"{path:6d} {float(accumulation(path*NM)):9.4f} {np.mean(got):9.4f} "
          f"{np.std(got, ddof=1):9.4f}")
true80 = brentq(lambda a: float(accumulation(a)) - 0.8, 20 * NM, 1900 * NM)
got80 = np.exp([np.interp(0.8, alpha_edges(r[1]), EDGES) for r in main])
bohr = const.physical_constants["Bohr radius"][0]
print(f"path at alpha = 0.8: true {true80/NM:.1f} nm, recovered "
      f"{got80.mean()/NM:.1f} +- {got80.std(ddof=1)/NM:.1f} nm")
print(f"same in atomic units: true {true80/bohr:.0f}, recovered "
      f"{got80.mean()/bohr:.0f} bohr")
print(f"median log10 of smoothing strength {np.median([r[2] for r in main]):.2f}")
print(f"mean chi2 at weakest smoothing {np.mean([r[4] for r in main]):.2f} "
      f"for {DATA_COUNT} data")
print(f"rms alpha error, 1 % noise, {len(main)} data sets: {error_main:.4f}")
print(f"rms alpha error, almost no smoothing: {error_rough:.4f}")
print(f"rms alpha error, no monotonicity: {error_linear:.4f}; "
      f"non-monotone fits {nonmonotone} of {len(main)}")
print(f"rms alpha error at 0.1 % noise {error_low:.4f}, "
      f"at 3 % noise {error_high:.4f} (20 data sets each)")
print("Boltzmann data, 1 % noise, 20 data sets each:")
print(f"  static kernel: rms error {error_biased:.4f}, mean weakest-smoothing "
      f"chi2 {np.mean([r[4] for r in biased]):.2f}")
print(f"  finite-rate kernel: rms error {error_corrected:.4f}, mean "
      f"weakest-smoothing chi2 {np.mean([r[4] for r in corrected]):.2f}")
print(f"  finite-rate kernel, velocity taken as 3.0 km/s: rms error "
      f"{window_error([r[1] for r in wrong_speed]):.4f}")
print(f"isotropic 3D data read with in-plane kernel: rms error "
      f"{window_error([r[1] for r in out_of_plane]):.4f}")
print(f"Bose statistics, top energy {TOP_ENERGY_EV:.3f} eV: largest change "
      f"of true alpha {bose_shift:.4f}")
print("success")
```

Printed output:

```
velocity 4.0 km/s; temperature 300 K
heat capacity total 2.00, acoustic parameter 0.80, acoustic sum 0.753 MJ/(m3 K)
paths: short 15, crossover 500, boundary 2000 nm
bulk conductivity of the model film 88.94 W/(m K)
data: 16 periods + bulk value, noise 1.0 %
grid: 36 cells, 10 to 5000 nm, log step 0.1726
error window 159 to 4775 nm
period (nm) | k static | k Boltzmann (W/(m K)) | gamma*tau_max
     1000    56.056    59.171    0.5840
     1974    67.985    69.678    0.1764
     3898    77.492    78.293    0.0509
     7696    83.897    84.217    0.0140
    15195    87.200    87.307    0.0037
    30000    88.440    88.470    0.0010
eigenvalue test, period 2000 nm: k 69.9211, finite-rate formula 69.9211, static 68.2211 W/(m K)
kernel transfer at log-frequency 1, 2, 3, 4: 0.6597, 0.2422, 0.0684, 0.0173
transfer 0.1 at log-frequency 2.712; ripple period is a factor 10.14 in path
path (nm) | true alpha | mean recovered | standard deviation
   200    0.6556    0.6560    0.0221
   300    0.7432    0.7396    0.0140
   500    0.8415    0.8312    0.0146
  1000    0.9457    0.9321    0.0177
  2000    1.0000    0.9833    0.0102
path at alpha = 0.8: true 399.1 nm, recovered 420.6 +- 30.0 nm
same in atomic units: true 7542, recovered 7949 bohr
median log10 of smoothing strength 3.11
mean chi2 at weakest smoothing 11.80 for 17 data
rms alpha error, 1 % noise, 40 data sets: 0.0176
rms alpha error, almost no smoothing: 0.0477
rms alpha error, no monotonicity: 0.0210; non-monotone fits 15 of 40
rms alpha error at 0.1 % noise 0.0076, at 3 % noise 0.0252 (20 data sets each)
Boltzmann data, 1 % noise, 20 data sets each:
  static kernel: rms error 0.0237, mean weakest-smoothing chi2 11.28
  finite-rate kernel: rms error 0.0177, mean weakest-smoothing chi2 11.03
  finite-rate kernel, velocity taken as 3.0 km/s: rms error 0.0181
isotropic 3D data read with in-plane kernel: rms error 0.0223
Bose statistics, top energy 0.030 eV: largest change of true alpha 0.0093
success
```
